# Loaded piezoelectric film: limits, crossovers and scaling

## Impedance

A uniform, lossless piezoelectric film of thickness $t$ and area $A$ moves along its thickness $x$. Fields vary as $e^{j\omega t'}$, with $t'$ the time. The film has density $\rho$, stiffness $c^D$ at constant displacement field $D$, clamped permittivity $\varepsilon^S$ and piezoelectric constant $h$:

$$T=c^D u'-hD,\qquad E=-hu'+D/\varepsilon^S .$$

Define $v_D=\sqrt{c^D/\rho}$, $Z_0=\rho v_D$, $C_0=\varepsilon^S A/t$, $K\equiv k_t^2=h^2\varepsilon^S/c^D$ and $p=\omega t/(2v_D)$. The load $Z_i=z_iZ_0$ is compressive stress divided by outward velocity at face $i$.

With the origin at mid-film, $u=a\sin(\omega x/v_D)+b\cos(\omega x/v_D)$. Setting $H=hD/(\omega Z_0)$, the two faces require

$$a(\cos p+jz_1\sin p)-b(\sin p-jz_1\cos p)=H,$$
$$a(\cos p+jz_2\sin p)+b(\sin p-jz_2\cos p)=H.$$

Solve for $a$. The voltage is $V=Dt/\varepsilon^S-2ha\sin p$ and the current is $j\omega DA$, so $Z=F/(j\omega C_0)$ with

$$F=1-K\,\frac{\tan p}{p}\,\frac{(z_1+z_2)\cos^2p+j\sin 2p}{(z_1+z_2)\cos 2p+j(1+z_1z_2)\sin 2p}.$$

Below, $\sigma=z_1+z_2$ and $q=1+z_1z_2$.

## Dimensional analysis

The ten quantities $Z,\omega,t,A,\rho,c^D,\varepsilon^S,h,Z_1,Z_2$ span four base dimensions, which leaves six groups: $\omega C_0Z$, $p$, $K$, $z_1$, $z_2$ and $A/t^2$. One-dimensional motion removes the last, since area enters through $C_0$ alone.

To multiply frequency by $s$ at fixed $Z$, divide every layer thickness by $s$ and the area by $s^2$. Then $p$ and the loads keep their values, and so does $\omega C_0\propto\omega A/t$.

## Frequency and load

Take real, positive, frequency-independent loads.

**Low frequency.** For $p\ll1$ and $2pq\ll\sigma$,

$$F\simeq 1-K+2jpK\,\frac{z_1z_2}{\sigma}.$$

The capacitance is $C_0/(1-K)$, in series with the resistance $Kt\,z_1z_2/(v_DC_0\sigma)$. As frequency rises from zero, the two terms of the denominator of $F$ first become equal in magnitude at $p=\tfrac12\arctan(\sigma/q)$.

**Half-wave points.** At $p=n\pi/2$ with $n$ odd,

$$F=1+\frac{2jK}{p\sigma}.$$

The acoustic resistance equals the capacitive reactance when $\sigma=\sigma_n=(4/\pi)K/n$. Smaller loads make the point resonant; larger ones leave it capacitive.

**High frequency.** If both loads are below 1, then $q>\sigma$ and $\sigma<2$. The denominator of $F$ has magnitude at least $\sigma$, which gives $|F-1|\le(2/p)K/\sigma$. The film therefore tends to $C_0$ as $1/p$, with the crossover at overtone number $n\simeq(4/\pi)K/\sigma$.

**Weak loads.** The denominator vanishes at $2p=\pi+j(\operatorname{artanh}z_1+\operatorname{artanh}z_2)$ for loads below 1. With $Q=\mathrm{Re}\,\omega/(2\,\mathrm{Im}\,\omega)$,

$$Q=\frac{\pi}{2(\operatorname{artanh}z_1+\operatorname{artanh}z_2)}\simeq\frac{\pi}{2\sigma}\left(1-\frac{z_1^3+z_2^3}{3\sigma}\right).$$

**Heavy loads.** For $z_1,z_2\gg1$ at fixed $p$ with $\sin2p\ne0$, $F\simeq1+jK\sigma/(2pz_1z_2)$: the faces are clamped. For equal loads $z$, the ratio $\sigma/q=2z/(1+z^2)$ peaks at $z=1$, the crossover between free and clamped faces.

## Coupling

Let $f_s$ be the zero and $f_p$ the pole of $Z$ in the fundamental mode, and define $k_{\rm eff}^2=1-(f_s/f_p)^2$. A free film has its pole at $p=\pi/2$ and its zero at $p\cot p=K$. Expanding about each end gives

$$k_{\rm eff}^2\simeq\frac{8}{\pi^2}K\left(1+\frac{2}{\pi^2}K\right)\ (K\ll1),\qquad k_{\rm eff}^2\simeq1-\frac{12(1-K)}{\pi^2}\ (1-K\ll1).$$

The two straight-line approximations meet at $K=$ 0.533.

## Electrode thickness

Put equal electrodes on both faces, with density $\rho_e$, velocity $v_e$, thickness $t_e$ and free outer surfaces. Define $\zeta=\rho_ev_e/Z_0$ and the mass ratio of one electrode to the film, $m=\rho_et_e/(\rho t)$. Each load is $jy$ with $y=\zeta\tan(2mp/\zeta)$, and

$$F=1-\frac{K\tan p}{p(1-y\tan p)}.$$

The pole obeys $\cot p=y$ and the zero $\cot p=y+K/p$. To first order in $K$ their separation gives $k_{\rm eff}^2=\Lambda K$, where, at the pole,

$$\Lambda=\frac{1}{p^2\left[\tfrac12\csc^2p+m(1+\cot^2p/\zeta^2)\right]}.$$

Three regimes follow:

- **Thin, $m\ll1$ and $m\ll\zeta$.** Here $p\simeq\pi/2-\pi m$ and $\Lambda\simeq8/\pi^2+m(4/\pi)^2$. Coupling rises with electrode mass.
- **Rigid mass, $1\ll m\ll\zeta^2$.** With $\zeta\to\infty$, $mp^2\simeq1/2$ and $\Lambda\simeq1-p^4/45\simeq1-m^{-2}/180$. Electrode elasticity subtracts a further $(2/3)m/\zeta^2$.
- **Thick, $m\gg1$ and $m\gg\zeta^2$.** The electrode approaches a quarter wave and $\Lambda\simeq\zeta^2/m$.

The elastic term follows from small $p$, where $\theta=2mp/\zeta$ obeys $\theta\tan\theta=(2/\zeta^2)m$ and $\Lambda=2/(1+2\theta/\sin2\theta)\simeq1-\theta^2/3$.

The thin-electrode line reaches $\Lambda=1$ at $m=$ 0.117; the plateau meets the thick-electrode law at $m=\zeta^2$. For $\zeta\gg1$, minimising the sum of the two plateau losses yields

$$m_{\rm opt}\simeq\left(\frac{\zeta^2}{60}\right)^{1/3},\qquad \Lambda_{\rm max}\simeq1-(60\,\zeta^4)^{-1/3}.$$

A higher electrode impedance thus widens the plateau and brings its maximum closer to $k_{\rm eff}^2=K$.

## Model ScAlN resonator with W or Ru electrodes

All material parameters here are assumed, so the results describe the model. The ScAlN film has $\rho=$ 3500 kg/m³, $v_D=$ 10000 m/s, $K=$ 0.15 and relative clamped permittivity 15. The W electrode has 19000 kg/m³ and 5200 m/s; the Ru electrode has 12000 kg/m³ and 6500 m/s. The geometry is $t=$ 1000 nm, $t_e=$ 50 nm and $A=$ 5000 µm². The pole and zero conditions, solved numerically at this $K$, give:

| Electrodes | $\zeta$ | $m$ | $f_s$ (GHz) | $f_p$ (GHz) | $k_{\rm eff}^2$ (%) |
|---|---|---|---|---|---|
| Massless | – | 0 | 4.68 | 5.00 | 12.5 |
| Model W | 2.82 | 0.271 | 3.08 | 3.34 | 14.5 |
| Model Ru | 2.23 | 0.171 | 3.48 | 3.76 | 14.2 |

Both metals lie above the thin-electrode crossover and below $m=\zeta^2$. For the W model, maximising the full $\Lambda$ gives $m=$ 0.412, or $t_e=$ 75.8 nm, with $\Lambda=$ 0.966. The large-$\zeta$ formulas give $m=$ 0.510 and $\Lambda=$ 0.936.

## Reflector scaling

A quarter-wave layer of impedance $Z_q$ turns a termination $Z_t$ into $Z_q^2/Z_t$. Stack $N$ pairs on a substrate $Z_s$, each with its high-impedance layer $Z_H$ on the substrate side and its low-impedance layer $Z_L$ on the film side. At the quarter-wave frequency the film sees

$$Z_N=Z_s\left(\frac{Z_L}{Z_H}\right)^{2N}.$$

Tune the stack to $v_D/(2t)$, leave the other face free and take massless electrodes. Then $\sigma=Z_N/Z_0$, and setting it equal to $\sigma_1=(4/\pi)K$ gives the crossover

$$N_\times=\frac{\ln\left(Z_s/(Z_0\sigma_1)\right)}{2\ln(Z_H/Z_L)}.$$

Assume $Z_s=$ 2 × 10⁷ kg/(m² s) and $Z_L=$ 1.3 × 10⁷ kg/(m² s), and use the W model for $Z_H$. Then $\sigma_1=$ 0.191 and $N_\times=$ 0.270. The acoustic series resistance is $R_a=\sigma_1/(\sigma\omega C_0)$:

| $N$ | $\sigma$ | $R_a$ (Ω) |
|---|---|---|
| 0 | 0.571 | 16.0 |
| 1 | 0.00989 | 925 |
| 2 | 1.71 × 10⁻⁴ | 5.34 × 10⁴ |

The capacitive reactance at this frequency is 47.9 Ω. One pair carries the model from the capacitive to the resonant side of the crossover, and each further pair multiplies $R_a$ by $(Z_H/Z_L)^2=$ 57.8.